POTASSIUM PILE-UP LAYER NEXT TO THE CATION-FREE ZONE

1. Geometry and symbols

Borosilicate film, anode face at x = 0, cathode face at x = L. The field points along +x, so mobile cations drift away from the anode.

c_Na, c_K = initial concentrations of mobile Na⁺ and K⁺, uniform in the film.
C = c_Na + c_K = initial concentration of all mobile cations.
κ = c_K/c_Na.
x_d = width of the zone that has lost both Na⁺ and K⁺.
w = width of the potassium layer next to it.

State at the end of the voltage step, from anode to cathode:

0 < x < x_d: no mobile cations.
x_d < x < x_d + w: K⁺ in every mobile-cation site, no Na⁺.
x_d + w < x < L: unchanged glass, with c_Na and c_K.

Convention: x_d is the cation-free width. The sodium-free width is larger, x_Na = x_d + w.

Two boundaries move during the step. The trailing front, at X₁(t), separates the cation-free zone from the potassium layer. The lead front, at X₂(t), separates the potassium layer from the unchanged glass. At the end X₁ = x_d and X₂ = x_d + w.

2. Common premises

(a) Transport is one-dimensional. The mobile cations are Na⁺ and K⁺, each with charge +q.

(b) The anode supplies no cations.

(c) In the potassium layer and in the unchanged glass, the anions and the immobile cations stay in place. Their net charge density is −qC, because the initial glass is neutral.

(d) The potassium layer and the unchanged glass are neutral.

(e) Potassium is the slower ion. Its flux in the unchanged glass is set to zero; it drifts after the lead front has passed. Section 8 lifts this premise.

(f) Both fronts are sharp, and the film is thicker than x_d + w.

Result to be derived:

w = x_d c_K/c_Na = κ x_d.

3. Derivation A: potassium inventory

Method: compare the initial and final amounts of potassium in one fixed slab. No time dependence enters.

Step A1. Concentration in the layer. The fixed charge density is −qC and K⁺ is the only mobile cation present. Neutrality gives

q n_K − qC = 0, so n_K = C = c_Na + c_K.

Step A2. Choice of slab. Take 0 ≤ x ≤ x_d + w. Its left face is the anode, which supplies no cations, and the field drives cations away from that face. Its right face is the final position of the lead front. Until the front arrives there, the potassium at that face is at rest by premise (e). Hence no potassium crosses either face.

Step A3. Amounts per unit area.

Initial: c_K (x_d + w).
Final: 0 · x_d + C w = (c_Na + c_K) w.

Step A4. Conservation.

c_K x_d + c_K w = c_Na w + c_K w.

The term c_K w cancels:

c_K x_d = c_Na w, so w = x_d c_K/c_Na.

Meaning of the cancelled term: the layer held potassium from the start, c_K per unit volume. The number of potassium ions swept out of the depleted zone therefore equals the number of sodium ions that the layer has lost, c_Na w per unit area.

4. Derivation B: speeds of the two fronts

Method: find each front's speed from the cation flux, then integrate over time. The slab inventory of Derivation A is not used.

Step B1. Jump rule. Let a front move at speed v. Let n₋ and Γ₋ be the concentration and flux of some ion just behind it, n₊ and Γ₊ those just ahead. In a time dt the front converts a thickness v dt from n₊ to n₋. The gain (n₋ − n₊) v dt must equal the net inflow (Γ₋ − Γ₊) dt. Hence

v (n₋ − n₊) = Γ₋ − Γ₊.

Step B2. One flux for the whole neutral region. Let Γ be the total cation flux, Na⁺ plus K⁺. Neutrality fixes the total cation concentration at C on both sides of the lead front, at all times. Within each side, continuity reads

∂C/∂t + ∂Γ/∂x = 0, so ∂Γ/∂x = 0.

At the lead front the jump rule for all cations gives Γ₋ − Γ₊ = v (C − C) = 0. So Γ depends on time alone from the trailing front to the cathode side.

Step B3. Lead front, sodium balance. Behind the front: no sodium, no sodium flux. Ahead: concentration c_Na, and sodium carries the whole flux Γ by premise (e). The jump rule gives

v₂ (0 − c_Na) = 0 − Γ, so v₂ = Γ/c_Na.

Step B4. Trailing front, balance of all cations. Behind the front: no cations, no cation flux. Ahead: concentration C, flux Γ. Hence

v₁ (0 − C) = 0 − Γ, so v₁ = Γ/C.

Since C > c_Na, the lead front is the faster one and a layer opens between the two.

Step B5. Integration. Both fronts start at x = 0 when the voltage is applied. Let G = ∫ Γ dt be the number of cations passed per unit area during the step. Then

x_d = G/C,
x_d + w = G/c_Na.

Eliminate G = C x_d:

w = x_d (C/c_Na − 1) = x_d c_K/c_Na.

The time course of Γ has dropped out. A constant current and a decaying current give the same w at the same x_d.

5. What each route assumes

Route A
- Uses the initial state, the final state and a closed potassium budget.
- Needs neutrality of the potassium layer at the final instant.
- Needs zero potassium flux through the plane x = x_d + w up to that instant.
- Needs no statement about how the fronts moved or how the current varied.

Route B
- Uses a sodium balance at one front and a balance of all cations at the other.
- Needs neutrality beyond the trailing front throughout the step.
- Needs sharp fronts throughout the step, both starting at the anode.
- Needs sodium to carry the whole cation flux in the unchanged glass.
- Allows any time dependence of Γ, provided Γ ≥ 0.

Shared by both
- Uniform initial composition, singly charged mobile cations, an anode that supplies none.
- Fixed charge −qC unchanged in the potassium layer.
- Complete removal of Na⁺ and K⁺ from the depleted zone, and complete replacement of Na⁺ by K⁺ in the layer.

Used by neither
- The applied voltage, the permittivity, and the field or net charge inside the depleted zone. Both balances count mobile cations, and the zone holds none once it is depleted.

6. Numbers for the film

Given: κ = 0.05, x_d = 200 nm. Assumed film thickness: L = 1000 nm.

Pile-up width: w = κ x_d = 10 nm.
Sodium-free width: x_d + w = 210 nm, which is less than L.
Potassium enrichment in the layer: C/c_K = (1 + κ)/κ = 21.

If the stated width is the sodium-free width x_Na instead, substitute x_d = x_Na − w:

w c_Na = (x_Na − w) c_K, so w = x_Na c_K/(c_Na + c_K).

With x_Na = 200 nm this gives w = 9.52 nm. The two definitions of the depleted width must therefore be kept apart.

Cations passed per unit area: G = C x_d = c_Na (x_d + w). The second form says that the ions lost from the slab are all sodium. The swept potassium stays in the film, and an equal number of sodium ions has left the layer in its place.

7. Where each potassium ion ends up

Take a K⁺ ion that starts at s, with 0 ≤ s ≤ x_d + w.

It rests until the lead front reaches it, at X₂ = s. Since X₁/X₂ = c_Na/C, the trailing front is then at X₁ = s c_Na/C.

From then on the ion is in the layer, where potassium of concentration C carries the flux Γ. Its speed is Γ/C = v₁, the speed of the trailing front. It therefore moves as far as that front still has to go:

displacement = x_d − s c_Na/C,
final position y = s + x_d − s c_Na/C = x_d + s c_K/C.

Checks on the map:

s = 0 gives y = x_d, the trailing edge.
s = x_d + w = x_d C/c_Na gives y = x_d + w, the lead edge.
Ions in ds end in dy = (c_K/C) ds, so their concentration becomes c_K ds/dy = C, as neutrality demands.

The displacement falls linearly from x_d to 0 across the slab. Its mean over the potassium ions is x_d/2, here 100 nm.

Potassium from the depleted zone, s < x_d, fills the part of the layer next to that zone, of width x_d c_K/C = 9.52 nm. Potassium that was in the layer region from the start fills the rest. Leaving out this resident potassium would thus give too small a layer.

8. Potassium that also drifts in the unchanged glass

Replace premise (e) by linear drift. In a field E let sodium move at μE and potassium at rμE, with the same constant r throughout the glass and 0 < r < 1.

Let E_b be the field in the unchanged glass. The cation flux there is

Γ = μE_b (c_Na + r c_K).

Sodium balance at the lead front: v₂ c_Na = μE_b c_Na, so

v₂ = μE_b = Γ/(c_Na + r c_K).

The trailing front is unaffected: v₁ = Γ/C. Both fronts start at x = 0, so

w_r = x_d (v₂/v₁ − 1) = x_d c_K (1 − r)/(c_Na + r c_K).

Check by inventory. In the unchanged glass potassium carries the share τ = r c_K/(c_Na + r c_K) of the flux. During the step τG = τC x_d potassium ions per unit area leave the slab through x = x_d + w_r. The budget becomes

c_K (x_d + w_r) = C w_r + τC x_d,

and solving it for w_r returns the same expression.

Limits: r → 0 gives w_r → x_d c_K/c_Na, the result of both derivations. r → 1 gives w_r → 0, since equally mobile ions do not separate. The pile-up thus rests on potassium being slower.

Relative shortfall against w = κ x_d:

(w − w_r)/w = r (1 + κ)/(1 + rκ).

For an assumed mobility ratio r = 0.1, the model gives w_r = 8.96 nm, a shortfall of 10.4 %.

The same drift law keeps the lead front sharp when diffusion is left out:

- A sodium ion left behind in the layer moves at v₁/r = Γ/(rC), because potassium there moves at v₁. Since rC < c_Na + r c_K for r < 1, this exceeds v₂, and the ion catches up with the front.
- A potassium ion ahead of the front moves at rμE_b = r v₂ < v₂, and the front overtakes it.

The field in the layer follows from Γ = rμE_K C:

E_K/E_b = (c_Na + r c_K)/(rC).

This ratio exceeds 1 for r < 1 and grows as 1/r when r → 0. Under linear drift, w = x_d c_K/c_Na is therefore the limiting width for small r at a given x_d, with potassium still moving in the layer under the higher field.